# Keeping a copper bath in balance with an inert anode

A pulse-plating cell fills vias with copper at a mean current of 5 A. Its anode evolves oxygen and does not dissolve, so copper must be supplied from outside; here it is fed as copper(II) oxide, CuO. The result to be derived has three parts:

- Without feed, each mole of copper plated releases two moles of H⁺ and consumes one mole of water.
- One mole of CuO, once dissolved, restores copper, acid and water together.
- With unit current efficiencies, the feed rate that holds the bath steady is

$$f=\frac{I}{2F},\qquad \mathrm{CuO}\rightarrow \mathrm{Cu}+\tfrac12\,\mathrm{O_2}.$$

Here $I$ is the mean current and $F$ is the Faraday constant. The first derivation adds up reactions. The second writes down no anode reaction and no dissolution reaction; it uses conservation of elements and electroneutrality.

At each **Predict**, cover the lines below it and write down your answer before you read on.

## Conventions

The model bath contains copper sulfate, sulfuric acid and water. Let $n_{\rm Cu}$, $n_{\rm H}$, $n_{\rm W}$ and $n_{\rm S}$ be the amounts, in moles, of Cu²⁺, H⁺, H₂O and sulfate in the whole electrolyte.

Hydrogen sulfate, HSO₄⁻, is counted as one H⁺ plus one SO₄²⁻. Hydroxide is counted as one H₂O minus one H⁺. Thus $n_{\rm H}$ measures the total acid, and a shift between SO₄²⁻ and HSO₄⁻ leaves all four amounts unchanged.

All rates are in moles per time:

- $f$ is the rate at which CuO is fed and dissolves.
- $p$ is the rate at which copper is plated.
- $g$ is the rate at which O₂ leaves as gas.

The current is positive when it plates copper. It consists of on–off pulses without reversal, and all of it drives electrode reactions. The assumed on-time is $t_{\rm on}=$ 2 ms and the assumed off-time is $t_{\rm off}=$ 6 ms. One period lasts $T=t_{\rm on}+t_{\rm off}$.

**Predict.** Which current belongs in a balance over many periods: the peak current $I_{\rm p}$ or the mean current $I$?

**Check.** Faraday's law relates an amount to the charge passed. The charge in one period is

$$\int_0^T i(t)\,dt=I_{\rm p}t_{\rm on}=IT .$$

The mean current therefore fixes the amount converted per period. For this waveform the peak current is $I_{\rm p}=IT/t_{\rm on}=$ 20 A. Unless a single pulse is being discussed, the rates below are averages over whole periods.

## Route A: add up the reactions

### Step 1. Write the electrode reactions

At the cathode, copper ions take up two electrons each:

$$\mathrm{Cu^{2+}+2e^-\rightarrow Cu}.$$

At the anode, water is oxidised:

$$\mathrm{2H_2O\rightarrow O_2+4H^++4e^-}.$$

**Predict.** The same current passes through both electrodes. How many moles of O₂ form for each mole of copper?

**Check.** One mole of copper needs two moles of electrons, and one mole of O₂ supplies four. The anode reaction must therefore run half as often as the cathode reaction. With unit efficiency at both electrodes,

$$p=\frac{I}{2F},\qquad g=\frac{I}{4F}=\frac p2 .$$

### Step 2. Find what plating does to the bath

Add the cathode reaction to half of the anode reaction. The two moles of electrons cancel:

$$\mathrm{Cu^{2+}+H_2O\rightarrow Cu+\tfrac12O_2+2H^+}.$$

Each mole of copper plated thus removes one mole of Cu²⁺ and one mole of water, and it adds two moles of H⁺. The charge also balances: two positive charges leave as Cu²⁺ and two appear as H⁺.

**Predict.** The cell runs for 3600 s without feed. By how much do copper, acid and water change?

**Check.** Multiply the rates by the time:

| Amount | Change without feed, mol |
|---|---|
| Cu²⁺ | −0.0933 |
| H⁺ | +0.187 |
| H₂O | −0.0933 |

### Step 3. Dissolve the oxide

Copper(II) oxide is a base and reacts with the acid:

$$\mathrm{CuO+2H^+\rightarrow Cu^{2+}+H_2O}.$$

**Predict.** Compare this equation with the one in Step 2. Which changes in the bath does it undo?

**Check.** It undoes all three. It supplies one Cu²⁺, consumes two H⁺ and supplies one H₂O. These are the changes caused by plating, with the opposite signs.

### Step 4. Write the rate balances

Copper enters at rate $f$ and leaves at rate $p$. The anode makes H⁺ at rate $4g$, and the oxide consumes it at rate $2f$. The anode consumes water at rate $2g$, and the oxide supplies it at rate $f$. Hence

$$\frac{dn_{\rm Cu}}{dt}=f-\frac{I}{2F},$$

$$\frac{dn_{\rm H}}{dt}=4g-2f=-2\left(f-\frac{I}{2F}\right),$$

$$\frac{dn_{\rm W}}{dt}=f-2g=f-\frac{I}{2F}.$$

**Predict.** There are three balances but one adjustable feed. Can one value of $f$ satisfy them all?

**Check.** Yes. The same bracket, $f-I/(2F)$, appears in each balance, with the factors 1, −2 and 1. All three rates of change vanish when

$$\boxed{f=\frac{I}{2F}}$$

and none of them vanishes at any other feed rate. At 5 A the required feed is 2.59 × 10⁻⁵ mol/s.

### Step 5. Add everything

Add the plating equation of Step 2 to the dissolution equation of Step 3. Cu²⁺, H⁺ and H₂O occur in equal amounts on both sides and cancel:

$$\boxed{\mathrm{CuO\rightarrow Cu+\tfrac12O_2}}$$

This completes the first derivation.

### Step 6. Look inside one pulse

The feed is continuous, but the plating is pulsed.

**Predict.** With $f=I/(2F)$, does the copper content stay constant at every instant?

**Check.** No. During the on-time, the feed supplies $ft_{\rm on}$ while plating removes $I_{\rm p}t_{\rm on}/(2F)=IT/(2F)=fT$. The change is

$$\Delta n_{\rm Cu}^{\rm on}=ft_{\rm on}-fT=-ft_{\rm off}.$$

During the off-time, the feed adds $ft_{\rm off}$, and the content returns to its starting value. The swing is 1.55 × 10⁻⁷ mol of copper. Acid swings by twice this amount in the opposite direction. The balance therefore closes once per period.

## Route B: count elements and charge

Now set the anode and dissolution reactions aside. Draw a boundary around the electrolyte and ask what crosses it: CuO enters, while copper metal and oxygen gas leave. Hydrogen and sulfur do not cross.

### Step 1. Count the elements

Let $N_X$ be the number of moles of atoms of element $X$ in the electrolyte. Conservation of elements gives

$$\frac{dN_{\rm Cu}}{dt}=f-p,\qquad \frac{dN_{\rm O}}{dt}=f-2g,$$

$$\frac{dN_{\rm H}}{dt}=0,\qquad \frac{dN_{\rm S}}{dt}=0 .$$

The factor 2 in the oxygen balance counts the atoms in O₂.

**Predict.** Express the four element totals through $n_{\rm Cu}$, $n_{\rm H}$, $n_{\rm W}$ and $n_{\rm S}$.

**Check.** Each water molecule holds two H and one O, and each sulfate ion holds one S and four O:

$$N_{\rm Cu}=n_{\rm Cu},\qquad N_{\rm H}=n_{\rm H}+2n_{\rm W},$$

$$N_{\rm O}=n_{\rm W}+4n_{\rm S},\qquad N_{\rm S}=n_{\rm S}.$$

Any dissolved O₂ is taken to be constant in amount, so it drops out of the rates.

### Step 2. Use electroneutrality

The positive and negative charges in the electrolyte balance:

$$2n_{\rm Cu}+n_{\rm H}=2n_{\rm S}.$$

**Predict.** The sulfate content is fixed. What must happen to the acid when the bath loses one mole of Cu²⁺?

**Check.** Differentiate the charge condition with $n_{\rm S}$ constant:

$$\frac{dn_{\rm H}}{dt}=-2\frac{dn_{\rm Cu}}{dt}.$$

The acid rises by two moles. This is the acid half of the first part of the result, and it follows from electroneutrality and the fixed sulfate content without an anode equation.

### Step 3. Find the water

**Predict.** Which conservation law links the water to the acid?

**Check.** Hydrogen does. Since $n_{\rm H}+2n_{\rm W}$ is constant,

$$\frac{dn_{\rm W}}{dt}=-\frac12\frac{dn_{\rm H}}{dt}=\frac{dn_{\rm Cu}}{dt}.$$

Insert the copper balance to obtain all three rates:

$$\frac{dn_{\rm Cu}}{dt}=f-p,\qquad \frac{dn_{\rm H}}{dt}=-2(f-p),\qquad \frac{dn_{\rm W}}{dt}=f-p .$$

Setting $f=0$ gives the effect of plating alone. Setting $p=0$ gives the effect of the oxide alone. The two effects are opposite for equal amounts of copper, so one mole of CuO repairs the bath after one mole of copper has been plated.

### Step 4. Find the oxygen

The oxygen balance has not been used yet.

**Predict.** Does the rate of oxygen evolution depend on the feed?

**Check.** With constant sulfate, $dN_{\rm O}/dt=dn_{\rm W}/dt$. Therefore

$$f-2g=f-p\quad\Rightarrow\quad g=\frac p2 .$$

The feed cancels. Half a mole of O₂ leaves per mole of copper plated, whether or not oxide is being added.

### Step 5. Bring in the current

A steady bath requires $f=p$. Each copper ion takes up two electrons when it becomes metal, so Faraday's law with unit cathode efficiency gives $p=I/(2F)$. Hence

$$\boxed{f=p=\frac{I}{2F},\qquad g=\frac{I}{4F}}$$

For every mole of CuO that enters, one mole of Cu and half a mole of O₂ leave, while the electrolyte stays the same. The net reaction is again

$$\boxed{\mathrm{CuO\rightarrow Cu+\tfrac12O_2}}$$

The number of electrons per O₂ is now an outcome: $I/(Fg)=4$. Route A took this number from its anode equation.

### Step 6. Check the masses

**Predict.** In a steady bath, how must the mass of oxide fed compare with the masses of copper and oxygen that leave?

**Check.** The electrolyte keeps its mass, so input equals output. For 3600 s of plating:

| Stream | Mass, g |
|---|---|
| CuO in | 7.42 |
| Cu out | 5.93 |
| O₂ out | 1.49 |

The atomic masses used are 63.546 amu for Cu and 15.999 amu for O.

### Step 7. Try a different copper source

Suppose that anhydrous CuSO₄ replaces CuO and is fed at rate $p$.

**Predict.** Copper is restored. Are acid and water restored too?

**Check.** Sulfate now enters at rate $p$ and accumulates. With $n_{\rm Cu}$ constant, electroneutrality gives

$$\frac{dn_{\rm H}}{dt}=2\frac{dn_{\rm S}}{dt}=2p,$$

and hydrogen conservation gives $dn_{\rm W}/dt=-p$. The acid grows and the water shrinks as if nothing had been fed. The oxide closes the balance because all it brings, copper and oxygen in the ratio 1:1, leaves again as Cu and O₂.

## What each route assumes

### Premises shared by both routes

- Copper is plated from Cu²⁺ with two electrons per atom and unit cathode efficiency.
- The pulses do not reverse, and $I$ is their mean over whole periods.
- The oxide is pure CuO and dissolves completely at the rate at which it is fed.
- No electrolyte is carried out, and no water evaporates or is added.

### Premises of Route A

Route A assumes that the anode reaction is the oxidation of water to O₂, with four electrons per molecule and unit efficiency. It also assumes the acid–base equation for the oxide. Given these equations, it needs no separate statement of electroneutrality, because each equation conserves charge.

### Premises of Route B

Route B assumes an electrically neutral electrolyte whose changing contents are Cu²⁺, H⁺ and H₂O. Hydrogen and sulfur stay inside. Oxygen enters in the oxide and leaves as O₂. These statements replace the anode and dissolution equations.

The routes share Faraday's law at the cathode. They differ in how they obtain the acid, the water and the oxygen.

### Drop one premise

Let the cathode efficiency be $\varepsilon$, with the remaining current producing hydrogen:

$$\mathrm{2H^++2e^-\rightarrow H_2}.$$

The anode efficiency remains one. Copper is then plated at $p=\varepsilon I/(2F)$, and H₂ leaves at $h=(1-\varepsilon)I/(2F)$.

**Predict.** If the feed is lowered to $f=p$, which of the three amounts still drifts?

**Check by Route A.** The acid is produced at the anode and consumed by both the oxide and the hydrogen reaction:

$$\frac{dn_{\rm H}}{dt}=4g-2f-2h=\frac IF-\frac{\varepsilon I}{F}-\frac{(1-\varepsilon)I}{F}=0 .$$

The water does not balance:

$$\frac{dn_{\rm W}}{dt}=f-2g=-\frac{(1-\varepsilon)I}{2F}=-h .$$

**Check by Route B.** Electroneutrality is unchanged, so constant copper still means constant acid. The hydrogen total now falls at rate $2h$, and this loss must come from the water: $dn_{\rm W}/dt=-h$. The routes agree.

Copper and acid therefore close at the feed rate $\varepsilon I/(2F)$, while water must be added at rate $h$. For an assumed efficiency of 0.95, the feed is 2.46 × 10⁻⁵ mol/s and the water addition is 1.30 × 10⁻⁶ mol/s. Over 3600 s this amounts to 0.0840 g of water, with an atomic mass of 1.008 amu for H. At $\varepsilon=1$ the water addition vanishes and the feed returns to $I/(2F)$.